# The box model of the F⁺ band and the Mollwo–Ivey law

An F⁺ centre in MgO or CaO is a vacant oxygen site that holds one electron. This guide derives the energy of its lowest optical transition from a box model, then the dependence of that energy on the lattice constant $a$ and on pressure $P$. At each **Pause**, cover the lines below it and commit to an answer before reading on.

## 1. Premises and conventions

1. The electron has the free-electron mass $m$. It moves in a region of constant potential, taken as zero, bounded by infinitely high walls. Its wave function $\psi$ vanishes at the walls.
2. The walls stay fixed while light is absorbed. The transition energy $E$ is therefore the difference between two levels of the same box.
3. Spin enters neither the kinetic energy nor the walls, so it is left out.
4. The symbol $W$ denotes a level and $E$ a difference of levels. As usual, $\hbar=h/2\pi$.
5. The lowest level is labelled 1s. The first level whose states change sign like $x$, $y$ or $z$ about the centre is labelled 2p, by analogy with hydrogen.

Inside the box the Schrödinger equation is

$$-\frac{\hbar^2}{2m}\nabla^2\psi=W\psi .$$

## 2. The cubic box

Let the box occupy $0\le x,y,z\le L$. The Laplacian is a sum of one term per coordinate, and each wall fixes one coordinate. We can therefore try a product of three one-dimensional functions. Each factor obeys $-f''=k^2f$ with $f(0)=f(L)=0$. The first condition selects $\sin kx$, and the second requires $k=p\pi/L$ with $p=1,2,3,\dots$ Hence

$$\psi=\left(\frac{2}{L}\right)^{3/2}\sin\frac{p_x\pi x}{L}\,\sin\frac{p_y\pi y}{L}\,\sin\frac{p_z\pi z}{L}.$$

The sine functions are complete on the interval, so their products are complete in the cube and no level is missed. Adding the three kinetic energies gives

$$W=\frac{\hbar^2\pi^2}{2mL^2}\left(p_x^2+p_y^2+p_z^2\right)=\frac{h^2}{8mL^2}\left(p_x^2+p_y^2+p_z^2\right).$$

**Pause.** Which quantum numbers give the first excited level, and how many states share it?

**Answer.** The ground state is $(1,1,1)$, with a sum of squares of 3. Any other state has at least one quantum number of 2 or more, so its sum is at least $4+1+1=6$. This minimum is reached by $(2,1,1)$, $(1,2,1)$ and $(1,1,2)$. The level is threefold degenerate, and its states change sign across the mid-planes of the cube, as $x$, $y$ and $z$ do. It is the 2p level. Subtracting,

$$E_{\text{cube}}=(6-3)\frac{h^2}{8mL^2}=\frac{3h^2}{8mL^2}.$$

With the constants inserted, $E_{\text{cube}}L^2$ equals 1.128 eV nm².

Can light drive this transition? For light polarised along $x$, we need the matrix element of $x-L/2$ between $(1,1,1)$ and $(2,1,1)$. The $y$ and $z$ factors are the same in both states, and each integrates to 1. The constant $L/2$ drops out because the two $x$ factors are orthogonal. This leaves

$$\frac{2}{L}\int_0^L x\,\sin\frac{\pi x}{L}\sin\frac{2\pi x}{L}\,dx
=\frac1L\int_0^L x\left(\cos\frac{\pi x}{L}-\cos\frac{3\pi x}{L}\right)dx .$$

For odd $q$, integration by parts gives $\int_0^L x\cos(q\pi x/L)\,dx=-2L^2/(q^2\pi^2)$. The matrix element is therefore

$$-\frac{2L}{\pi^2}\left(1-\frac19\right)=-\frac{16L}{9\pi^2}.$$

It is nonzero, so the 1s to 2p transition is electric-dipole allowed.

## 3. The spherical box

Now let the walls form a sphere of radius $R$. Write $\psi=\dfrac{u(r)}{r}Y_{lm}(\theta,\phi)$ and $W=\hbar^2k^2/(2m)$. The radial equation is

$$-u''+\frac{l(l+1)}{r^2}u=k^2u,\qquad u(0)=0,\quad u(R)=0 .$$

**The 1s level.** For $l=0$ the solution vanishing at the origin is $u=\sin kr$. The outer wall requires $kR=\pi,2\pi,\dots$ The lowest level has $kR=\pi$.

**The 2p level.** For $l=1$ the solution regular at the origin is

$$u=\frac{\sin kr}{kr}-\cos kr ,$$

as substitution into the radial equation confirms. Put $\xi=kR$. The wall condition becomes $g(\xi)=\sin\xi-\xi\cos\xi=0$, which is the same as $\tan\xi=\xi$.

**Pause.** Without a calculator, find an interval that contains the first positive root of $g$.

**Answer.** Differentiate: $g'(\xi)=\xi\sin\xi$. Between 0 and $\pi$ this is positive, and $g(0)=0$, so $g$ has no root there. It reaches $g(\pi)=\pi$. Between $\pi$ and $2\pi$ the derivative is negative, so $g$ falls steadily. Since $g(3\pi/2)=-1$, the first root $\xi_1$ lies between $\pi$ and $3\pi/2$. Numerically, $\xi_1$ = 4.493.

Is this the first excited level? The second $l=0$ level has $kR=2\pi$, which exceeds $\xi_1$. For $l\ge2$, the centrifugal term is larger at every $r$ than for $l=1$. By the variational principle, the lowest level of each such $l$ lies above the lowest $l=1$ level. The first excited level is thus the 2p level, and

$$E_{\text{sphere}}=\left(\xi_1^2-\pi^2\right)\frac{\hbar^2}{2mR^2}.$$

The product $E_{\text{sphere}}R^2$ equals 0.393 eV nm².

This transition is also dipole allowed. The operator $z=r\cos\theta$ turns the angular part of 1s into that of the 2p state with $m_l=0$. Both radial functions are positive for $0<r<R$, so the radial integral cannot cancel.

**Pause.** The sphere's constant is smaller than the cube's. Does this mean that a sphere gives a much lower transition energy than a cube of the same volume?

**Answer.** The two constants refer to different lengths, a radius and an edge. Equal volumes require $L^3=4\pi R^3/3$, so $L^2/R^2=(4\pi/3)^{2/3}$. Since $h^2/8=\pi^2\hbar^2/2$, the cube energy can be written as $3\pi^2\hbar^2/(2mL^2)$. The ratio is

$$\frac{E_{\text{sphere}}}{E_{\text{cube}}}=\frac{\xi_1^2-\pi^2}{3\pi^2}\left(\frac{4\pi}{3}\right)^{2/3}.$$

Its value is 0.906. At equal volume the sphere has the lower transition energy, by less than one tenth.

## 4. Why both shapes give an inverse square

The common power of length follows from scaling. Take a box of any fixed shape whose dimensions are all proportional to one length $\ell$. Measure position in units of that length, $\mathbf r=\ell\,\mathbf s$. Then $\nabla_{\mathbf r}^2=\ell^{-2}\nabla_{\mathbf s}^2$, and the walls sit at places in $\mathbf s$ that do not depend on $\ell$. The eigenvalues $\lambda$ of $-\nabla_{\mathbf s}^2$ are pure numbers set by the shape, and

$$E=\frac{\hbar^2}{2m\ell^2}\left(\lambda_{2p}-\lambda_{1s}\right).$$

For the cube with $\ell=L$, the difference in brackets is $3\pi^2$. For the sphere with $\ell=R$, it is $\xi_1^2-\pi^2$. The shape changes the prefactor and leaves the power of $\ell$ at $-2$.

If the box grows in proportion to the crystal, $\ell=\gamma a$ with constant $\gamma$, then $E\propto a^{-2}$.

## 5. From the box to the Mollwo–Ivey exponent

The Mollwo–Ivey law is the empirical relation

$$E=C\,a^{-n}$$

for a family of crystals of one structure, with $C$ and $n$ constant within the family. For comparison with the box, an exponent $n$ = 1.8 is assumed here. It is below 2, so strict proportionality between box and lattice has to be relaxed.

Define the local exponent of any smooth function $E(a)$ by

$$n(a)=-\frac{d\ln E}{d\ln a}.$$

For a pure power law, $n(a)$ is the constant exponent itself.

Next, place the cubic box in the rock-salt lattice. In the undistorted lattice, the six cations nearest to the vacancy lie at distance $a/2$ along the cube axes. Opposite cations are a distance $a$ apart. Let each wall lie a distance $\delta/2$ beyond the plane through the nearest cation, so that

$$L=a+\delta .$$

The model's premise is that $\delta$ stays fixed when $a$ changes.

**Pause.** If $\delta$ is positive, does the exponent rise above 2 or fall below it?

**Answer.** A given fractional change of $a$ now produces a smaller fractional change of $L$, so the exponent falls. In full, $\ln E=\text{constant}-2\ln(a+\delta)$, and therefore

$$n(a)=\frac{2a}{a+\delta}=2\left(1-\frac{\delta}{L}\right).$$

Solving for the offset that yields a chosen exponent gives

$$\frac{\delta}{L}=1-\frac n2,\qquad \delta=\frac{2-n}{n}\,a .$$

For the assumed exponent, $\delta/L$ = 0.10. A fixed offset of this fraction of the box edge is enough to lower the exponent from 2 to 1.8.

Two crystals with lattice constants $a_1<a_2$ and transition energies $E_1$ and $E_2$ define a pair exponent,

$$n_{12}=\frac{\ln(E_1/E_2)}{\ln(a_2/a_1)}=\frac{1}{\ln(a_2/a_1)}\int_{a_1}^{a_2}n(a)\,\frac{da}{a}.$$

The second form follows by integrating the definition of $n(a)$. It shows that $n_{12}$ is the average of the local exponent over $\ln a$. For $\delta>0$ the local exponent increases with $a$, so $n_{12}$ lies between $n(a_1)$ and $n(a_2)$.

## 6. The pressure shift

Now compress a single crystal instead of comparing two. Three premises are used: the pressure is hydrostatic, the crystal is cubic and responds linearly near zero pressure, and the distance between the cations around the vacancy scales with the bulk lattice constant.

By symmetry, all three axes acquire the same strain $\varepsilon$. Hooke's law for one axis, with tensile stress counted positive, reads

$$-P=C_{11}\varepsilon+C_{12}\varepsilon+C_{12}\varepsilon=(C_{11}+2C_{12})\,\varepsilon .$$

Since $d\ln a=d\varepsilon$ at zero strain,

$$\frac{d\ln a}{dP}=-\frac{1}{C_{11}+2C_{12}}.$$

The volume varies as $a^3$, so $d\ln V=3\,d\ln a$. The bulk modulus $B=-dP/d\ln V$ is therefore

$$B=\frac{C_{11}+2C_{12}}{3},\qquad \frac{d\ln a}{dP}=-\frac{1}{3B}.$$

**Pause.** Predict the sign of the shift, then combine this result with the local exponent.

**Answer.** Pressure shrinks the box and raises the transition energy. The chain rule gives

$$\frac{d\ln E}{dP}=\frac{d\ln E}{d\ln a}\,\frac{d\ln a}{dP}=(-n)\left(-\frac{1}{3B}\right)=\frac{n}{3B}.$$

The two minus signs cancel. The factor 3 appears because $B$ measures a change of volume while $n$ refers to a length. Multiplying by $E$ gives the shift in energy units, $dE/dP=nE/(3B)$.

For a box strictly proportional to $a$, insert $n=2$. For the box with an offset, insert $n=2a/(a+\delta)$, which requires $\delta$ to be unaffected by pressure.

## 7. Illustration: F⁺ centres in MgO and CaO

The elastic constants are compiled values. For MgO, $C_{11}$ = 306 GPa and $C_{12}$ = 95 GPa (Råsander 2015). For CaO, $C_{11}$ = 219.4 GPa and $C_{12}$ = 58.1 GPa (Speziale 2006).

The lengths are assumed parameters of the model. The lattice constant is assumed to be 0.42 nm for the MgO model and 0.48 nm for the CaO model. With the assumed exponent 1.8, the condition $\delta=(2-n)a/n$ asks for offsets of 0.0467 nm and 0.0533 nm. One common offset between them, $\delta$ = 0.05 nm, is assumed for both models.

**Pause.** Which model has the higher transition energy, and which has the larger fractional pressure shift?

**Answer.** Insert $L=a+\delta$ into $E=3h^2/(8mL^2)$, then use $n=2a/L$ and $B=(C_{11}+2C_{12})/3$:

| Quantity | MgO model | CaO model |
|---|---|---|
| Box edge $L$ (nm) | 0.470 | 0.530 |
| Transition energy $E$ (eV) | 5.11 | 4.02 |
| Local exponent $n$ | 1.79 | 1.81 |
| Bulk modulus $B$ (GPa) | 165 | 112 |
| $d\ln E/dP$ (percent per GPa) | 0.360 | 0.540 |
| $dE/dP$ (meV per GPa) | 18.4 | 21.7 |

The smaller box of the MgO model gives the higher transition energy. The CaO model has the larger fractional shift. The ratio of the two fractional shifts, CaO to MgO, is a product of two factors: 1.01 from the exponents and 1.48 from the bulk moduli. The difference in stiffness therefore contributes more than the difference in exponent.

The pair exponent of the two models is $n_{12}$ = 1.80. It lies between the two local exponents, as Section 5 requires, and its closeness to the assumed 1.8 reflects the choice of $\delta$. The energies, exponents and pressure shifts in the table rest on the assumed lengths and are results of the model.